# Potential step from a displaced atomic plane near a metal-semiconductor contact

## Problem

A metal fills the region to the left of a zinc-blende semiconductor whose (001) planes are parallel to the interface. Cation and anion planes alternate at equal spacing. Each plane holds $N=6.26\times10^{14}$ atoms per square centimetre. The cations have Born effective charge $Z^*=2$, and the relative permittivity with the nuclei held fixed is $\varepsilon_\infty=10.9$.

The Born charge is defined by the polarization that a displaced sublattice produces at zero macroscopic electric field. Practical units are used, $e>0$ is the elementary charge, and $\phi$ is the electrostatic potential averaged over planes and smoothed over the atomic structure.

(a) One cation plane, deep enough in the semiconductor to have bulk surroundings, moves rigidly by $u=0.01$ nm away from the metal. All other nuclei stay fixed and no free charge is added. Show that the potential beyond the plane shifts by 0.21 V relative to the potential before it. What happens to the Schottky barriers?

(b) Test the law behind this number on a model in which the step, the Born charge and the permittivity can each be calculated separately.

(c) How does the step change if the two neighbouring anion planes each follow by a fraction $f$ of $u$? Should $\varepsilon_\infty$ then be replaced by the static permittivity?

(d) Near the metal, its electron states extend into the semiconductor's gap. Let their number per area and energy be $D_s=5\times10^{14}$ cm$^{-2}$ eV$^{-1}$ and their decay length $\delta=0.3$ nm. Find the part of the step that survives when the plane lies at depth $z_0$.

(e) Estimate the effects of depletion charge and of nonlinearity. What must be watched when the step is calculated in a periodic cell with metal on both sides of the semiconductor?

## Solution

### (a) The step and its sign

It is easiest to begin with a uniform distortion, for which the Born charge is defined, and then to extract the effect of one plane. All fields below are changes caused by the displacement, to first order in $u$.

Let $L$ be the distance between successive cation planes. The volume per cation is $L/N$. If every cation plane in a thick slab moves by $u$ along $+z$, the polarization is

$$P=\frac{eZ^*N}{L}u+\varepsilon_0(\varepsilon_\infty-1)E .$$

The first term is the response at zero field, by the definition of $Z^*$. The second is the electronic response to whatever field $E$ arises. No free charge has been added, so the displacement field does not change:

$$0=\varepsilon_0E+P=\varepsilon_0\varepsilon_\infty E+\frac{eZ^*N}{L}u .$$

Hence

$$E=-\frac{eZ^*Nu}{\varepsilon_0\varepsilon_\infty L}.$$

Since $E=-d\phi/dz$, the potential rises over each length $L$ by

$$-EL=\frac{eZ^*Nu}{\varepsilon_0\varepsilon_\infty}.$$

Now let a single plane move. Far from it the crystal is undistorted, so there $D=\varepsilon_0\varepsilon_\infty E$. As $D=0$, the field vanishes on both sides, and the plane can produce nothing at long range but a potential step. In linear response the steps of different planes add. Cation planes in the bulk are equivalent by translation, so their steps are equal. Moving $n$ planes therefore gives $n$ equal steps, while the uniform result gives $n$ times the rise over $L$, apart from end effects that do not grow with $n$. The step of one plane is thus

$$\boxed{\Delta V=\frac{eZ^*Nu}{\varepsilon_0\varepsilon_\infty}}$$

With $N=6.26$ nm$^{-2}$ and $e/\varepsilon_0=18.095$ V nm,

$$\Delta V=\frac{18.095\times6.26\times2\times0.01}{10.9}\ \text{V}
=\frac{2.266}{10.9}\ \text{V}=0.208\ \text{V}\approx0.21\ \text{V}.$$

The corresponding electron energy is 0.0076 hartree.

The division by $\varepsilon_\infty$ belongs to the Born charge. One may instead define a longitudinal charge $Z_L=Z^*/\varepsilon_\infty$, which measures the dipole at unchanged $D$ and already contains the screening. Then $\Delta V=eZ_LNu/\varepsilon_0$. If the given value 2 were a longitudinal charge, the step would be 2.27 V. The kind of effective charge must therefore be known before the formula is used.

For the sign, a positive dynamical charge moving to the right creates a dipole pointing to the right, and the potential is higher on that side. An electron has energy $-e\phi$, so beyond the plane the semiconductor's band edges fall by 0.21 eV relative to the metal's Fermi level. The barrier for electrons, measured from the Fermi level up to the conduction band just beyond the plane, falls by 0.21 eV. The barrier for holes rises by the same amount, because the bulk gap is unchanged. Moving the cation plane towards the metal reverses both shifts. The layer between the metal and the plane keeps its old band edges. A lowered barrier therefore shows in the current only as far as carriers tunnel through that layer. For electrons in GaAs (effective mass 0.067) at room temperature this holds fairly well for a layer one or two nanometres thick, and it fails for a plane about 10 nm deep.

### (b) A test with independently calculated quantities

Consider a stack of 81 planes, with cations at both ends. Each atom has one orbital, and electrons hop between neighbouring planes but not within a plane. The bare orbital energies are $+3.5$ eV on cations and $-3.5$ eV on anions. The hopping energy is 1.5 eV at the undisturbed spacing and varies as the inverse square of the separation. Every core has charge $+e$, and in the bulk there are two electrons per cation-anion pair. Counted per atom of a plane, the whole stack holds 80 electrons. Two equal electrodes outside balance the one surplus core charge, and their fields cancel inside the stack. The planes interact as charged sheets, and the potential is made self-consistent in the mean-field (Hartree) approximation. The planes have the density and spacing of the problem. This model tests the law; its parameters do not describe a particular semiconductor.

Three calculations are made:

- The permittivity follows from the ratio of an applied field to the resulting field inside the slab: $\varepsilon_\infty=4.378$.
- The Born charge follows from the Berry phase of the infinite stack at zero macroscopic field, with the cation sublattice displaced: $Z^*=3.311$.
- The step is read directly from the slab potential when the middle plane alone moves by 0.0005 nm: 42.83 mV.

The law, supplied with the first two values, predicts

$$\frac{18.095\times6.26\times3.311\times0.0005}{4.378}\ \text{V}=42.83\ \text{mV},$$

in agreement with the direct result to about 0.01%. On each side of the moved plane, the potential changes at two well-separated cation planes agree to within 0.1% of the step, as expected when the field vanishes there.

The static charge on a cation in this model is only $0.574e$. Using it in place of $Z^*$ would give 7.4 mV, far too little. A displacement does more than carry a fixed charge along: it changes the hopping energies, and electrons flow between planes. The Born charge includes that flow.

### (c) Neighbouring planes that follow

For a finite set of displaced planes with bulk surroundings, linearity gives

$$\Delta V=\frac{eN}{\varepsilon_0\varepsilon_\infty}\sum_i Z_i^*u_i .$$

A rigid translation of a neutral crystal leaves its polarization unchanged. The Born charges in one cation-anion pair must therefore sum to zero, so the anions have charge $-Z^*$. If both adjacent anion planes move by $fu$ in the same direction as the cation plane,

$$\sum_i Z_i^*u_i=Z^*u-2Z^*fu=Z^*u(1-2f),$$

and

$$\Delta V(f)=(1-2f)\,\Delta V(0).$$

For $f=1/4$ the step is halved, to 0.10 V. For $f=1/2$ it vanishes to first order. In the stack of part (b) the directly calculated ratio for the first case is 0.5000 at a displacement of 0.0005 nm. When one cation plane and one adjacent anion plane move together by the same amount, the part of the step that reverses sign with the displacement, which contains the whole linear response, disappears to numerical accuracy. It is found as half the difference between the steps for opposite displacements. In this stack a symmetry forces the result. With hopping only between neighbouring planes, equal core charges and two electrons per pair, exchanging electrons and holes turns cations into anions and reverses the potential. Combined with reflection through the midpoint of the moved pair, this makes the step the same for opposite displacements. The ratio 0.5000 then follows from linearity. Both numbers illustrate the sum rule but are not independent tests of it.

This also answers the question about permittivity. If the $u_i$ are the final displacements of all nuclei, their contribution to the polarization is already in the sum. Only the electronic response remains to be included, and $\varepsilon_\infty$ is correct. Replacing it by the static permittivity would count ionic motion a second time. Nor is there a long-range ionic response to add: far from the displaced planes the field is zero, so it exerts no force on the ions there.

The value 0.21 V thus refers to one plane moving relative to fixed neighbours. It cannot be applied to the displacement of one atom in a relaxed structure while the displacements of the others are ignored.

### (d) Screening by states from the metal

Place the metal surface at $z=0$ and hold its potential fixed. Assume that the gap states have a density per volume and energy

$$g(z)=\frac{D_s}{\delta}e^{-z/\delta},$$

which integrates over $z$ to $D_s$. Assume also that this density is constant over the energies involved, that the states respond locally, and that the remaining electrons are described by $\varepsilon_\infty$ right up to the metal.

A potential change $\phi$ lowers the electron levels by $e\phi$. The metal fixes the Fermi level, so the gap states take up $g\phi$ extra electrons per volume, with $\phi$ in volts and $g$ counted per eV. Their charge density is $-eg\phi$. Poisson's equation, $\varepsilon_0\varepsilon_\infty\phi''=-\rho$, becomes

$$\phi''=\frac{K}{\delta^2}e^{-z/\delta}\phi,\qquad
K=\frac{eD_s\delta}{\varepsilon_0\varepsilon_\infty}.$$

The displaced plane acts as a thin dipole layer at $z_0$. There $\phi$ jumps by $\Delta V$, while $\phi'$ is continuous because the layer has no net charge. The outer conditions are $\phi(0)=0$ and $\phi'(\infty)=0$. We seek $T=\phi(\infty)/\Delta V$, and set $\Delta V=1$ while solving.

Introduce $s=2\sqrt K\,e^{-z/2\delta}$. Since $ds/dz=-s/2\delta$,

$$\phi''=\frac{1}{4\delta^2}\left(s^2\frac{d^2\phi}{ds^2}+s\frac{d\phi}{ds}\right),
\qquad \frac{K}{\delta^2}e^{-z/\delta}=\frac{s^2}{4\delta^2}.$$

The equation is therefore the modified Bessel equation of order zero,

$$s^2\frac{d^2\phi}{ds^2}+s\frac{d\phi}{ds}-s^2\phi=0 ,$$

with solutions $I_0(s)$ and $K_0(s)$. Far from the metal $s\to0$, and $K_0(s)$ grows like $-\ln s$, which is linear in $z$. The condition of zero field excludes it. Let $s_0=2\sqrt K$ be the value of $s$ at the metal and $s_1$ its value at the plane. Then

$$\phi=T\,I_0(s)\quad(z>z_0),$$

$$\phi=B\,[I_0(s_0)K_0(s)-K_0(s_0)I_0(s)]\quad(z<z_0).$$

The second form vanishes at the metal. With $I_0'=I_1$ and $K_0'=-K_1$, continuity of slope gives

$$T I_1(s_1)=-B\,Q,\qquad Q=I_0(s_0)K_1(s_1)+K_0(s_0)I_1(s_1).$$

The unit jump requires

$$T I_0(s_1)-B\,[I_0(s_0)K_0(s_1)-K_0(s_0)I_0(s_1)]=1 .$$

Insert $B=-TI_1(s_1)/Q$ and multiply by $Q$. The two terms containing $K_0(s_0)I_0(s_1)I_1(s_1)$ cancel, leaving

$$T I_0(s_0)\,[I_0(s_1)K_1(s_1)+I_1(s_1)K_0(s_1)]=Q .$$

The bracket is the Wronskian combination, equal to $1/s_1$. Therefore

$$T=s_1\left[K_1(s_1)+\frac{K_0(s_0)}{I_0(s_0)}I_1(s_1)\right].$$

Two limits show its meaning. For a plane at the metal surface, $s_1=s_0$, and the same Wronskian relation gives $T=1/I_0(s_0)$. Deep in the semiconductor $s_1\to0$ and $s_1K_1(s_1)\to1$, so $T\to1$ and the result of part (a) returns.

For the given numbers, with $D_s=5$ nm$^{-2}$ eV$^{-1}$,

$$K=\frac{18.095\times5\times0.3}{10.9}=2.49 .$$

The surviving steps are:

| Depth $z_0$ (nm) | $T$ | Step (V) |
|---:|---:|---:|
| 0 | 0.18 | 0.04 |
| 0.3 | 0.31 | 0.07 |
| 0.6 | 0.54 | 0.11 |
| 1.2 | 0.86 | 0.18 |

A direct finite-difference solution of the differential equation agrees with the formula to within 0.1% at these four depths, each taken half a grid step (0.0005 nm) deeper. The agreement checks the solution, not the assumed form of the gap states. Within about a nanometre of the metal, the assumptions of local response and of a bulk $\varepsilon_\infty$ are themselves rough, so the table gives rough estimates, not precise barrier shifts. The uncertain inputs matter too. By $T=1/I_0(2\sqrt K)$, halving $D_s$ raises the step at the metal surface from 0.04 to 0.08 V, and doubling it lowers the step to 0.01 V.

### (e) Depletion charge, nonlinearity and periodic cells

**Depletion charge.** In a doped semiconductor a changed barrier alters the depletion charge, so $D$ is not strictly constant. For donor density $N_d$ and band bending $V_b$, a fully depleted layer of width $W$ satisfies

$$V_b=\frac{eN_dW^2}{2\varepsilon_0\varepsilon_s},\qquad
F=\frac{eN_dW}{\varepsilon_0\varepsilon_s}
=\sqrt{\frac{2eN_dV_b}{\varepsilon_0\varepsilon_s}},$$

where $F$ is the size of the field at the interface. The static permittivity $\varepsilon_s$ belongs here, because the ions respond to this steady field. Take the rough values $N_d=10^{17}$ cm$^{-3}$, $V_b=0.70$ V and $\varepsilon_s=12.9$. Then $W=100$ nm. If the plane moves towards the metal and the bending rises by 0.21 V, the field changes by about 2 mV per nanometre. Over the first nanometre this is 1% of the step. The assumption of unchanged $D$ is good here because the depletion layer is much wider than the contact region.

**Nonlinearity.** The displacement is 7% of the plane spacing of 0.141 nm, so linearity is not self-evident. In the stack of part (b), the step at 0.01 nm is 1.8% smaller than the linear extrapolation from 0.0005 nm. That percentage belongs to the model, but it shows that a displacement of this size need not spoil the linear estimate. It is small partly because a single plane in bulk surroundings gives equal and opposite steps for opposite displacements, so no term in $u^2$ appears. Without that symmetry, as near an interface or when only one neighbouring plane follows, a quadratic term is present. In the stack it amounts to several per cent of the single-plane step when a cation plane and one anion plane move together by 0.01 nm.

**Periodic cells.** Suppose a calculation repeats a metal slab and an undoped semiconductor slab of thickness $L_s$. The metal has one Fermi level, and the potential must return to its value after one period. If a plane moves near one interface only, its step must be compensated elsewhere. With gap states neglected, the compensation is a uniform field in the semiconductor:

$$\Delta V-EL_s=0,\qquad E=\frac{\Delta V}{L_s}.$$

This violates the condition $D=0$ used in part (a), and a potential averaged over the whole semiconductor slab would not give the full step. If equivalent planes near both interfaces are moved by equal distances away from their respective metal surfaces, the two steps have opposite signs along $z$. They cancel over the period, no field is needed, and the region between the planes shifts by the full $\Delta V$.

### Comparison with a real contact

The parameters are those of GaAs(001) in rounded form. Two atoms per square of side $a$ in each plane give $a=\sqrt{2/N}=0.565$ nm, the lattice constant of GaAs, and the charge and permittivity are close to its bulk values. The gap-state density and decay length are rough values for a metal on GaAs, and both vary with the metal and the interface structure. Close to a real interface the assumption of bulk surroundings fails. For the values used here, gap states reduce 0.21 V to about 0.04 V at the metal surface and to 0.18 V at a depth of 1.2 nm. Partial following by neighbouring planes can reduce the step by a similar factor, whereas depletion charge changes it by about 1% when the plane lies 1 nm from the metal, and by more at greater depth.

The figure of 0.21 V is therefore the bulk-screened step of one plane moving against fixed neighbours. Under those conditions linearity gives about 0.02 V for each 0.001 nm of error in the plane's position. Closer to the metal, the model of part (d) reduces that sensitivity by the factor $T$; at a real interface this is only a rough guide. The values behind these estimates are listed in the numerical output below.

## Values computed for the example and the checks

```
Born charge, given: 2.0 e
Plane density, given: 6.260e+14 cm^-2
Optical permittivity, given: 10.9
Plane displacement, given: 0.010 nm
e/eps0: 18.0951 V nm
Lattice constant from density: 0.5652 nm
Plane spacing: 0.1413 nm
Displacement / spacing: 7.08 %
Unscreened step: 2.2655 V
SCREENED STEP: 0.2078 V
Electron energy shift: 0.00764 hartree
-- quantum model of the stack (not GaAs) --
Model bare level offset, half: 3.50 eV
Model hopping: 1.50 eV
Model number of planes: 81
Model test displacement: 0.0005 nm
Model static cation charge: 0.5744 e
Model Born charge (Berry phase): 3.3110 e
Model permittivity (applied field): 4.3784
Model step, measured: 42.8349 mV
Model step, from the law: 42.8300 mV
Model step, static charge used: 7.4301 mV
Joint cation-anion motion, step ratio: 1.7e-10
Neighbours follow by 1/4, step ratio: 0.5000
Model nonlinearity at 0.01 nm: -1.84 %
-- neglected effects for the example --
Step if neighbours follow by 1/4: 0.1039 V
Gap states, rough: 5.0e+14 cm^-2 eV^-1
Gap-state decay length, rough: 0.30 nm
Gap-state screening strength K: 2.490
Depth 0.0 nm: fraction 0.180, step 0.0375 V
Depth 0.3 nm: fraction 0.315, step 0.0654 V
Depth 0.6 nm: fraction 0.541, step 0.1124 V
Depth 1.2 nm: fraction 0.862, step 0.1792 V
Doping, rough: 1.0e+17 cm^-3
Band bending, rough: 0.70 V
Static permittivity, rough: 12.9
Depletion width: 99.9 nm
Depletion-field change over 1 nm: 1.95 mV
```
